# Electron and hole Fowler–Nordheim tunnelling in silica at 10 MV/cm: a program that tests the result

```python
"""
Result under test: for a triangular barrier the tunnelling factor is exp(-S),
    S = (4/3) sqrt(2 m) phi^(3/2) / (hbar e F),
and in silica at 10 MV/cm with m = 0.42 m0 a 4.5 eV hole barrier suppresses
this factor by about eight decades relative to a 3.1 eV electron barrier.
Symbols: phi barrier height (eV), F oxide field (V/nm; 1 V/nm = 10 MV/cm),
m oxide mass in units of m0, S dimensionless exponent, c = dS/dphi (1/eV).
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.special import airy, ai_zeros

# ---------- inputs ----------
PHI = {"electron": 3.1, "hole": 4.5}
M_OX = 0.42
FIELD = 1.0                 # V/nm
THICKNESS = 6.0             # nm
TEMPERATURE = 300.0         # K
EMITTER_ENERGY = 0.3        # eV, kinetic energy in the wave-matching check
# rough typical values for silica on silicon
SI_GAP = 1.12               # eV
EPS_OPTICAL = 2.1           # silica, optical
EPS_OX, EPS_SI = 3.9, 11.7  # static
M_CONF = {"electron": 0.92, "hole": 0.29}   # silicon masses normal to surface
Q_BREAKDOWN = 10.0          # C/cm2
ALT_HOLE_MASS = 0.32        # trial value for sensitivity

H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm2
KT = sc.k * TEMPERATURE / sc.e
LN10 = np.log(10)
KINDS = ("electron", "hole")


def exponent(phi, field=FIELD, mass=M_OX):
    return 4 / 3 * np.sqrt(mass / H2M) * phi**1.5 / field


def decades(s_electron, s_hole):
    return (s_hole - s_electron) / LN10


S = {q: exponent(PHI[q]) for q in KINDS}
C = {q: 1.5 * S[q] / PHI[q] for q in KINDS}
D = decades(S["electron"], S["hole"])

# ---------- exponent and its slope against the defining integral ----------
def exponent_by_quadrature(phi):
    kappa = lambda x: np.sqrt(M_OX * max(phi - FIELD * x, 0.0) / H2M)
    return 2 * quad(kappa, 0, phi / FIELD, epsabs=1e-10)[0]


for q in KINDS:
    assert abs(exponent_by_quadrature(PHI[q]) / S[q] - 1) < 1e-6
    step = 0.01
    slope = (exponent_by_quadrature(PHI[q] + step)
             - exponent_by_quadrature(PHI[q] - step)) / (2 * step)
    assert abs(slope / C[q] - 1) < 1e-4
    assert PHI[q] / FIELD < THICKNESS      # barrier really is triangular
assert 7.5 < D < 8.5                       # "about eight decades"

# ---------- exact transmission by Airy matching ----------
def exact_transmission(phi, field):
    """Emitter of mass m0 at x<0, outgoing wave Bi + i Ai in the oxide."""
    length = (H2M / (M_OX * field)) ** (1 / 3)
    ai, aip, bi, bip = airy(phi / (field * length))
    psi = bi + 1j * ai
    dpsi = -(bip + 1j * aip) / length
    k = np.sqrt(EMITTER_ENERGY / H2M)
    incoming = 0.5 * (psi + dpsi / (M_OX * 1j * k))
    return 1 / (np.pi * length * M_OX) / (abs(incoming) ** 2 * k)


def matching_factor(phi):
    r = np.sqrt(phi / (M_OX * EMITTER_ENERGY))
    return 4 * r / (1 + r * r)


for q in KINDS:
    for field in (0.8, FIELD):
        wkb = matching_factor(PHI[q]) * np.exp(-exponent(PHI[q], field))
        # next Airy asymptotic term is of order 1/S, below 3 per cent here
        assert abs(np.log(exact_transmission(PHI[q], field) / wkb)) < 0.03
T_EXACT = {q: exact_transmission(PHI[q], FIELD) for q in KINDS}
D_EXACT = np.log10(T_EXACT["electron"] / T_EXACT["hole"])
assert abs(D_EXACT - D) < 0.15

# ---------- current density and thermal-field factor ----------
def cold_current(q):
    """A/cm2, degenerate emitter at zero temperature."""
    f_si = FIELD * 1e9
    pre = sc.e**3 * f_si**2 / (8 * np.pi * sc.h * PHI[q] * sc.e)
    return pre * np.exp(-S[q]) * 1e-4


def thermal_factor(q):
    u = np.pi * C[q] * KT
    return u / np.sin(u)


J = {q: cold_current(q) for q in KINDS}
HEAT = {q: thermal_factor(q) for q in KINDS}
w = np.linspace(-2.5, 2.5, 50001)          # normal energy from Fermi level, eV
for q in KINDS:
    barrier = np.exp(-exponent(PHI[q] - w))
    cold = simpson(np.maximum(-w, 0) * barrier, x=w)
    warm = simpson(KT * np.logaddexp(0, -w / KT) * barrier, x=w)
    unit = sc.e * M_OX * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * sc.e**2 * 1e-4
    # curvature of S(phi) is dropped in the formula: a few per cent
    assert abs(unit * cold / J[q] - 1) < 0.06
    assert abs(warm / cold / HEAT[q] - 1) < 0.02
    assert C[q] * KT < 1
D_CURRENT = np.log10(J["electron"] / J["hole"])
D_WARM = np.log10(J["electron"] * HEAT["electron"] / (J["hole"] * HEAT["hole"]))

# ---------- image force (full metallic image, emitter plane only) ----------
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # e^2/(4 pi eps0), eV nm
K_IMAGE = COULOMB / (4 * EPS_OPTICAL)
LOWERING = np.sqrt(4 * K_IMAGE * FIELD)


def image_exponent(phi):
    root = np.sqrt(phi**2 - 4 * FIELD * K_IMAGE)
    mid, half = phi / (2 * FIELD), root / (2 * FIELD)

    def integrand(t):                      # x = mid - half cos t
        x = mid - half * np.cos(t)
        return np.sqrt(M_OX * FIELD / (H2M * x)) * (half * np.sin(t)) ** 2
    return 2 * quad(integrand, 0, np.pi)[0]


S_IMAGE = {q: image_exponent(PHI[q]) for q in KINDS}
for q in KINDS:
    y = LOWERING / PHI[q]
    approx = 1 - y**2 + y**2 / 3 * np.log(y)
    assert abs(S_IMAGE[q] / S[q] - approx) < 0.005   # accuracy of the approximation
D_IMAGE = decades(S_IMAGE["electron"], S_IMAGE["hole"])

# ---------- two-band dispersion in the oxide gap ----------
OX_GAP = PHI["electron"] + PHI["hole"] + SI_GAP


def two_band_exponent(phi, mass=M_OX):
    t = np.arcsin(np.sqrt(phi / OX_GAP))
    area = OX_GAP**1.5 * (t / 4 - np.sin(4 * t) / 16)
    return 2 * np.sqrt(mass / H2M) * area / FIELD


for q in KINDS:
    area = quad(lambda e: np.sqrt(e * (1 - e / OX_GAP)), 0, PHI[q])[0]
    direct = 2 * np.sqrt(M_OX / H2M) * area / FIELD
    assert abs(two_band_exponent(PHI[q]) / direct - 1) < 1e-6
S_TWO = {q: two_band_exponent(PHI[q]) for q in KINDS}
D_TWO = decades(S_TWO["electron"], S_TWO["hole"])
EDGE_MASS = M_OX * (S["electron"] / S_TWO["electron"]) ** 2
D_TWO_REFIT = decades(two_band_exponent(PHI["electron"], EDGE_MASS),
                      two_band_exponent(PHI["hole"], EDGE_MASS))
assert D_TWO < D_TWO_REFIT < D

# ---------- confinement at the silicon surface ----------
WELL_FIELD = 0.5 * EPS_OX / EPS_SI * FIELD   # mean field in the charge layer
AIRY_ZERO = -ai_zeros(1)[0][0]
LEVEL = {q: AIRY_ZERO * (H2M / M_CONF[q] * WELL_FIELD**2) ** (1 / 3)
         for q in KINDS}
for q in KINDS:
    n, width = 2000, 20.0
    dx = width / (n + 1)
    x = dx * np.arange(1, n + 1)
    hop = H2M / M_CONF[q] / dx**2
    ground = eigh_tridiagonal(2 * hop + WELL_FIELD * x, -hop * np.ones(n - 1),
                              select="i", select_range=(0, 0))[0][0]
    assert abs(ground / LEVEL[q] - 1) < 1e-3
D_CONF = decades(*(exponent(PHI[q] - LEVEL[q]) for q in KINDS))
D_BOTH = decades(*(two_band_exponent(PHI[q] - LEVEL[q], EDGE_MASS)
                   for q in KINDS))
assert D_CONF < D and D_BOTH < D_TWO_REFIT

# ---------- sensitivity ----------
D_ALT_MASS = decades(S["electron"], exponent(PHI["hole"], mass=ALT_HOLE_MASS))
EQUAL_MASS = M_OX * (PHI["electron"] / PHI["hole"]) ** 3
assert abs(exponent(PHI["hole"], mass=EQUAL_MASS) / S["electron"] - 1) < 1e-9
D_LOW_BARRIER = decades(S["electron"], exponent(PHI["hole"] - 0.1))
D_FIELD_8 = decades(*(exponent(PHI[q], 0.8) for q in KINDS))
LIFE = Q_BREAKDOWN / J["electron"]

# ---------- output ----------
print(f"Field: {10*FIELD:.1f} MV/cm; film: {THICKNESS:.1f} nm; "
      f"voltage: {FIELD*THICKNESS:.1f} V")
print(f"Oxide mass, both carriers: {M_OX:.2f} m0")
print(f"B coefficient: {10*exponent(1.0, 1.0):.2f} MV/cm per eV^1.5")
for q in KINDS:
    print(f"{q}: barrier {PHI[q]:.1f} eV; phi^1.5 = {PHI[q]**1.5:.3f} eV^1.5")
    print(f"{q}: exit distance {PHI[q]/FIELD:.1f} nm")
    print(f"{q}: exponent S = {S[q]:.2f}; exp(-S) = {np.exp(-S[q]):.2e}")
    print(f"{q}: slope c = {C[q]:.2f} per eV")
print(f"Difference of exponents: {S['hole']-S['electron']:.2f}")
print(f"SUPPRESSION OF EXPONENTIAL: {D:.2f} decades")
print(f"Emitter energy in wave check: {EMITTER_ENERGY:.1f} eV")
for q in KINDS:
    print(f"{q}: exact T = {T_EXACT[q]:.2e}; "
          f"matching factor {matching_factor(PHI[q]):.3f}")
print(f"Suppression of exact T: {D_EXACT:.2f} decades")
for q in KINDS:
    print(f"{q}: cold current density {J[q]:.2e} A/cm2")
print(f"Suppression of cold current: {D_CURRENT:.2f} decades")
print(f"Temperature: {TEMPERATURE:.0f} K; kT = {KT:.5f} eV")
for q in KINDS:
    print(f"{q}: ckT = {C[q]*KT:.3f}; thermal factor {HEAT[q]:.3f}")
print(f"Suppression of warm current: {D_WARM:.2f} decades")
print(f"Image: optical permittivity {EPS_OPTICAL:.1f} (rough); "
      f"lowering {LOWERING:.2f} eV")
print(f"Image: S electron {S_IMAGE['electron']:.2f}, hole {S_IMAGE['hole']:.2f}")
print(f"Image: suppression {D_IMAGE:.2f} decades")
print(f"Silicon gap (rough) {SI_GAP:.2f} eV; oxide gap {OX_GAP:.2f} eV")
print(f"Two-band: S electron {S_TWO['electron']:.2f}, hole {S_TWO['hole']:.2f}")
print(f"Two-band, same edge mass: {D_TWO:.2f} decades")
print(f"Two-band, edge mass refitted to {EDGE_MASS:.3f} m0: "
      f"{D_TWO_REFIT:.2f} decades")
print(f"Static permittivities (rough): oxide {EPS_OX:.1f}, silicon {EPS_SI:.1f}")
print(f"Mean field in silicon layer: {10*WELL_FIELD:.2f} MV/cm")
for q in KINDS:
    print(f"{q}: silicon mass (rough) {M_CONF[q]:.2f} m0; "
          f"lowest level {LEVEL[q]:.3f} eV")
print(f"Confinement alone: {D_CONF:.2f} decades")
print(f"Confinement with two-band, edge mass refitted without confinement: {D_BOTH:.2f} decades")
print(f"Hole mass {ALT_HOLE_MASS:.2f} m0 instead: {D_ALT_MASS:.2f} decades")
print(f"Hole mass that removes the suppression: {EQUAL_MASS:.3f} m0")
print(f"Hole barrier 0.1 eV lower: {D_LOW_BARRIER:.2f} decades")
print(f"Field 8 MV/cm instead: {D_FIELD_8:.2f} decades")
print(f"Charge to breakdown (rough): {Q_BREAKDOWN:.0f} C/cm2")
print(f"Film life at cold electron current: {LIFE:.1e} s")
print("ALL CHECKS PASSED")
```

Output:

```
Field: 10.0 MV/cm; film: 6.0 nm; voltage: 6.0 V
Oxide mass, both carriers: 0.42 m0
B coefficient: 44.27 MV/cm per eV^1.5
electron: barrier 3.1 eV; phi^1.5 = 5.458 eV^1.5
electron: exit distance 3.1 nm
electron: exponent S = 24.16; exp(-S) = 3.21e-11
electron: slope c = 11.69 per eV
hole: barrier 4.5 eV; phi^1.5 = 9.546 eV^1.5
hole: exit distance 4.5 nm
hole: exponent S = 42.26; exp(-S) = 4.44e-19
hole: slope c = 14.09 per eV
Difference of exponents: 18.10
SUPPRESSION OF EXPONENTIAL: 7.86 decades
Emitter energy in wave check: 0.3 eV
electron: exact T = 2.53e-11; matching factor 0.775
hole: exact T = 2.91e-19; matching factor 0.651
Suppression of exact T: 7.94 decades
electron: cold current density 1.60e-03 A/cm2
hole: cold current density 1.52e-11 A/cm2
Suppression of cold current: 8.02 decades
Temperature: 300 K; kT = 0.02585 eV
electron: ckT = 0.302; thermal factor 1.168
hole: ckT = 0.364; thermal factor 1.257
Suppression of warm current: 7.99 decades
Image: optical permittivity 2.1 (rough); lowering 0.83 eV
Image: S electron 21.63, hole 39.96
Image: suppression 7.96 decades
Silicon gap (rough) 1.12 eV; oxide gap 8.72 eV
Two-band: S electron 21.39, hole 34.95
Two-band, same edge mass: 5.89 decades
Two-band, edge mass refitted to 0.536 m0: 6.65 decades
Static permittivities (rough): oxide 3.9, silicon 11.7
Mean field in silicon layer: 1.67 MV/cm
electron: silicon mass (rough) 0.92 m0; lowest level 0.245 eV
hole: silicon mass (rough) 0.29 m0; lowest level 0.360 eV
Confinement alone: 6.92 decades
Confinement with two-band, edge mass refitted without confinement: 6.03 decades
Hole mass 0.32 m0 instead: 5.53 decades
Hole mass that removes the suppression: 0.137 m0
Hole barrier 0.1 eV lower: 7.25 decades
Field 8 MV/cm instead: 9.82 decades
Charge to breakdown (rough): 10 C/cm2
Film life at cold electron current: 6.3e+03 s
ALL CHECKS PASSED
```
